## Problem

**The bed and its feed.** A clean layer of activated carbon filters cleanroom air. From time zero the air carries a constant amount of a light siloxane (species 1) and a heavier siloxane (species 2). The model takes the heavier one to be the more strongly adsorbed. Concentrations $C_i$ are moles per volume of air, and loadings $q_i$ are moles per mass of carbon.

| Quantity | Symbol | Value | Status |
|---|---|---|---|
| feed, light siloxane | $C_1$ | 2 × 10⁻⁷ mol/m³ | given |
| feed, heavy siloxane | $C_2$ | 5 × 10⁻⁷ mol/m³ | given |
| superficial air velocity | $u$ | 0.5 m/s | given |
| layer thickness | $L$ | 20 mm | given |
| Langmuir constant, light | $K_1$ | 3 × 10⁶ m³/mol | assumed |
| Langmuir constant, heavy | $K_2$ | 1.8 × 10⁷ m³/mol | assumed |
| shared saturation loading | $Q$ | 0.8 mol/kg | assumed |
| bulk density of the layer | $\rho$ | 500 kg/m³ | assumed |
| gas-filled volume fraction | $\varepsilon$ | 0.4 | assumed |

**What is asked.**

(a) To what concentration does the light siloxane rise at the outlet while the heavy one is still held back?

(b) When does this plateau begin and end?

(c) How much light siloxane leaves in excess of the feed, per area of filter?

(d) How does the plateau respond if $K_2$ is doubled at the same feed?

**Premises.** Temperature and air velocity are constant, flow is plug flow without axial mixing, and air and carbon are in equilibrium at every point. The loadings obey

$$q_i=\frac{Q\,K_iC_i}{1+K_1C_1+K_2C_2}$$

with local concentrations on the right. The solution sought consists of sharp fronts separated by uniform states, and each front must satisfy Lax's stability condition.

## Solution, as comments on each step

**On the scaled quantities.** Write $f=K_1C_1$, $g=K_2C_2$, $r=K_2/K_1$ and $D=1+f+g$ for the feed. The unit of $K_i$ cancels that of $C_i$, so all four are pure numbers. Here $f$ = 0.600, $g$ = 9, $r$ = 6 and $D$ = 10.6. The derivation uses $f>0$, $g>0$ and $r>1$.

**On the speed of a front.** Let a front move at speed $w$, with state $b$ behind it and state $a$ ahead. In a time $dt$ a slice of thickness $w\,dt$ changes from $a$ to $b$. Per unit area, inflow minus outflow pays for that change:

$$u(C_b-C_a)\,dt=w\,dt\,[\varepsilon(C_b-C_a)+\rho(q_b-q_a)].$$

With $\Delta$ for the difference between the two states,

$$\frac1w=\frac1u\left(\varepsilon+\rho\,\frac{\Delta q}{\Delta C}\right).$$

A larger slope $\Delta q/\Delta C$ means a slower front. Every species whose concentration changes across the front must give the same slope, because the front has one speed. This condition fixes the roll-up.

**On why the two siloxanes cannot enter the clean bed together.** Suppose the first front carried both species into clean carbon. Its slopes would be $QK_1/D'$ and $QK_2/D'$, with one common denominator $D'$. They differ because $r>1$. The leading front therefore carries a single species, and a second front must bring the other.

**On why the light siloxane leads.** Try the reverse order: the heavy siloxane leads with plateau value $y=K_2C_2'$, and the light one follows. In units of $QK_1$ the leading slope is $r/(1+y)$ and the rear slope is $1/D$. Equal slopes for both species at the rear front require $R(y)=0$, where

$$R(y)=(y-g)(1+y-r)-rfy .$$

This is an upward parabola with $R(g)=-rfg<0$, so $g$ lies between its roots. Furthermore,

$$R(rD-1)=r(r-1)gD>0,$$

and $rD-1>g$, so both roots lie below $rD-1$. Hence $1+y<rD$, which makes the rear slope smaller than the leading slope. The rear front would have to outrun the front ahead of it, so this order is impossible.

**On the equation for the plateau.** The remaining order has pure light siloxane between the fronts, at an unknown concentration $C_P$. Set $x=K_1C_P$. Across the rear front the heavy siloxane goes from zero to its feed value, so its slope is $QK_2/D$. The light siloxane goes from $x$ to $f$. Equating the slopes and dividing by $QK_1$ gives

$$\frac{r}{D}=\frac{\dfrac{x}{1+x}-\dfrac{f}{D}}{x-f}.$$

Multiply by $D(1+x)(x-f)$. The right side becomes $xD-f(1+x)$, which equals $(x-f)+gx$. Therefore

$$(x-f)\,[\,r(1+x)-1\,]=gx .$$

The division by $x-f$ loses no solution. If $x$ were equal to $f$, the light siloxane would have the same concentration on both sides but two different loadings, $Qf/(1+f)$ and $Qf/D$, and a moving front could not balance that.

**On which root to take.** Collect powers of $x$ and define

$$P(x)=rx^2-Bx-(r-1)f,\qquad B=g+rf-(r-1).$$

The product of the roots of $P$ is $-(r-1)f/r$, which is negative. One root is positive and one negative, and a concentration needs the positive one:

$$x=\frac{B+\sqrt{B^2+4r(r-1)f}}{2r}.$$

**On why the plateau exceeds the feed.** For $x>0$ both $gx$ and the bracket $r(1+x)-1$ are positive. The factor $x-f$ must then be positive too, so $C_P>C_1$.

**On how high it can go.** Evaluate $P$ at $x=f+g/r$:

$$P\!\left(f+\frac gr\right)=\frac{(r-1)g}{r}>0 .$$

The positive root therefore lies below $f+g/r$. Division by $K_1$ turns this into a bound in moles, because $g/(rK_1)=C_2$:

$$C_1<C_P<C_1+C_2 .$$

**On the molecular meaning of the bound.** The equality of slopes at the rear front can be rearranged. Let $\nu$ be the number of light molecules released from the carbon per heavy molecule taken up there. Then

$$\nu=\frac{q_{1,P}-q_{1,F}}{q_{2,F}}=\frac{C_P-C_1}{C_2},\qquad C_P=C_1+\nu C_2,$$

where $P$ marks the plateau and $F$ the feed state. The bound states that $0<\nu<1$: each heavy molecule taken up releases, on average, less than one light molecule.

**On whether the fronts separate.** The leading front has slope $QK_1/(1+x)$ and the rear front $QK_2/D$. The plateau exists if the rear slope is larger, that is, if $r(1+x)>D$. The plateau equation gives

$$r(1+x)-D=\frac{f\,(f+g-x)}{x-f}.$$

Since $x<f+g/r<f+g$, the right side is positive. The fronts move apart, and the plateau widens as they travel.

**On the stability of the fronts.** Lax's condition for two species asks that three of the four families of small disturbances, two on each side, run into the front. A disturbance travels at the speed belonging to an eigenvalue $\lambda$ of the matrix $\partial q_i/\partial C_j$. All slopes in this comment are in units of $QK_1$.

- *Leading front, slope $1/(1+x)$.* The clean carbon ahead has eigenvalues 1 and $r$. Both exceed the front's slope, so both disturbances are overtaken. Behind it the eigenvalues are $1/(1+x)^2$ and $r/(1+x)$. The first is smaller than the front's slope, so its disturbance catches up; the second falls back. Three families run in.
- *Rear front, slope $r/D$, side ahead.* The eigenvalues are again $1/(1+x)^2$ and $r/(1+x)$. Because $1+x<D$, the second exceeds $r/D$ and its disturbance is overtaken. The first is below $1/(1+x)$, hence below $r/D$, and its disturbance escapes.
- *Rear front, side behind.* At the feed state the product of the eigenvalues is $r/D^3$. They are real, because the off-diagonal elements of the matrix have the same sign. The characteristic polynomial at $\lambda=r/D$ equals $r(r-1)g/D^3>0$, so $r/D$ lies outside the interval between them. It cannot lie below both, since the product $r/D^3$ is smaller than $(r/D)^2$. Both eigenvalues are thus below $r/D$, and both disturbances catch up. Three families run in.

**On the numbers for (a).** The linear coefficient is $B$ = 7.60, and the positive root is $x$ = 1.583. Division by $K_1$ restores the unit:

$C_P=x/K_1$ = 1.583 / (3 × 10⁶ m³/mol) = 5.28 × 10⁻⁷ mol/m³.

This is 2.64 times the feed concentration of the light siloxane. The removal efficiency for that species, $1-C_P/C_1$, is −1.64 during the plateau. The negative sign says that the filter releases more than it receives. The bound $C_1+C_2$ is 7.00 × 10⁻⁷ mol/m³, and $\nu$ = 0.655.

**On the loadings behind the numbers.** On the plateau the carbon holds 0.490 mol/kg of light siloxane. After the rear front has passed it holds 0.0453 mol/kg of light and 0.679 mol/kg of heavy siloxane. The difference in the light loading supplies the excess in the air.

**On the times for (b).** Each front reaches the outlet after $L/w$, so

$$t_1=\frac Lu\left(\varepsilon+\frac{\rho QK_1}{1+x}\right),\qquad t_2=\frac Lu\left(\varepsilon+\frac{\rho QK_2}{D}\right).$$

The product $\rho QK_i$ has the unit (kg/m³)(mol/kg)(m³/mol), which is a pure number, and $L/u$ is a time. The results are

- $t_1$ = 1.86 × 10⁷ s, or 215 days: the light siloxane appears, directly at its raised level;
- $t_2$ = 2.72 × 10⁷ s, or 314 days: the heavy siloxane appears, and the light one drops to its feed level.

The plateau lasts 99.4 days. A monitor that responds to the heavy siloxane alone would give no signal in that interval.

**On the excess for (c), computed twice.** The amount released beyond the feed, per area, is

$$E=u\,(C_P-C_1)(t_2-t_1),$$

with unit (m/s)(mol/m³)(s) = mol/m². It comes to 1.41 mol/m².

The second route uses the inventory of the layer. Until $t_1$ no light siloxane leaves, so the layer then holds $uC_1t_1$ per area. At $t_2$ it holds $L(\varepsilon C_1+\rho q_{1,F})$. The loss between these times is the excess:

$$E=uC_1t_1-L(\varepsilon C_1+\rho q_{1,F}).$$

The terms are 1.86 mol/m² and 0.453 mol/m², and their difference is 1.41 mol/m², in agreement with the first route. The roll-up creates no material. It returns part of what the filter had stored.

**On the stronger displacer in (d).** It is tempting to expect a higher plateau from a larger $K_2$. Keep $C_1$, $C_2$ and $K_1$ fixed and write $s=K_1C_2=g/r$. Dividing the plateau equation by $r$ gives

$$(x-f)\left(1+x-\frac1r\right)=sx .$$

At a fixed $x>f$ the left side grows with $r$ while the right side stays the same. At the old root the left side is now too large, so the new root lies lower. Doubling $K_2$ lowers the plateau from 5.28 × 10⁻⁷ to 5.13 × 10⁻⁷ mol/m³.

**On what can be said without $K_2$.** The same form gives both ends of the range. For $r\to1$ it reduces to $x=f+s$, so $C_P\to C_1+C_2$. For $r\to\infty$ it becomes $(x-f)(1+x)=sx$, with positive root

$$x_\infty=\frac{f+s-1+\sqrt{(f+s-1)^2+4f}}{2}.$$

Since $x$ falls steadily with $r$, the plateau for this feed lies between 5.00 × 10⁻⁷ and 7.00 × 10⁻⁷ mol/m³ for every finite $r>1$. In this model, $K_1$ and the two feed concentrations suffice for that range.

**On a trace of light siloxane.** Let $f\to0$ at fixed $g$ and $r$. If $g>r-1$, then $B$ tends to the positive value $g-(r-1)$ and

$$x\to\frac{g-(r-1)}{r}.$$

The plateau concentration stays finite although the feed concentration vanishes. With the present $g$ and $r$, which meet the condition, the limit is 2.22 × 10⁻⁷ mol/m³. The duration resolves the apparent paradox. In this limit $1+x\to(1+g)/r$, so the two front slopes become equal and $t_2-t_1\to0$. The ratio $C_P/C_1$ then grows without bound while the released excess $E$ tends to zero. A roll-up ratio therefore has to be read together with the length of its plateau.